# Convergence of Rationally Mapped Gauss-Legendre Quadrature for RPA Correlation Energies: a program that tests the result

```python
"""
Result under test: Gauss-Legendre quadrature with omega = w0 (1+x)/(1-x)
for the direct-RPA correlation energy converges as rho**(-2 n), where
    ln rho = arsinh(sqrt(s)),  s = 2 lam w0 / (lam^2 + w0^2),
and lam runs over the orbital gaps and the RPA excitation energies.
The smallest rho governs; the best worst-case w0 is the geometric mean
of the lowest gap and the highest RPA excitation energy.
Symbols: n number of nodes; gap = orbital-energy differences; omega_rpa =
RPA excitation energies; K = 2 (ia|jb); errors are exact minus quadrature.
Energies and frequencies are in hartree.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from pyscf import gto, dft

mp.mp.dps = 70


@lru_cache(maxsize=None)
def legendre_rule(n):
    return np.polynomial.legendre.leggauss(n)


def mapped_rule(n, w0):
    x, w = legendre_rule(n)
    return w0 * (1 + x) / (1 - x), w * 2 * w0 / (1 - x) ** 2


def sine_angle(lam, w0):
    return 2 * lam * w0 / (lam ** 2 + w0 ** 2)


def log_rho(lam, w0):
    return np.arcsinh(np.sqrt(sine_angle(lam, w0)))


def lorentz_error(lam, w0, n):
    """Error for the Lorentzian (2/pi) lam/(omega^2+lam^2), integral one."""
    lam = np.asarray(lam, dtype=float)
    freq, weight = mapped_rule(n, w0)
    values = 2 / np.pi * lam[..., None] / (freq ** 2 + lam[..., None] ** 2)
    return 1 - values @ weight


def lorentz_leading(lam, w0, n):
    """Leading large-n form of the same error."""
    s = sine_angle(lam, w0)
    cos_phi = (lam ** 2 - w0 ** 2) / (lam ** 2 + w0 ** 2)
    psi = np.arccos(cos_phi / np.sqrt(1 + s))
    return 4 * np.exp(-(2 * n + 1) * log_rho(lam, w0)) * np.sin((2 * n + 1) * psi)


def lorentz_bound(lam, w0, n):
    s = sine_angle(lam, w0)
    factor = 2 * np.sqrt(2) / (np.pi * s) * 4 * n ** 2 / (4 * n ** 2 - 1)
    return factor * np.exp(-(2 * n - 1) * log_rho(lam, w0))


@lru_cache(maxsize=None)
def precise_rule(n):
    """High-precision Gauss-Legendre rule for even n, by Newton iteration."""
    result = []
    for start in legendre_rule(n)[0][n // 2:]:
        x = mp.mpf(float(start))
        for _ in range(4):
            previous, current = mp.mpf(1), x
            for k in range(2, n + 1):
                previous, current = current, (
                    (2 * k - 1) * x * current - (k - 1) * previous) / k
            slope = n * (x * current - previous) / (x * x - 1)
            last_x, last_slope = x, slope
            x = x - current / slope
        weight = 2 / ((1 - last_x ** 2) * last_slope ** 2)
        result += [(x, weight), (-x, weight)]
    return result


# --- location of the mapped singularities, from the complex map itself ---
for lam in (0.1, 0.7, 2.0, 30.0):
    for w0 in (0.5, 2.0, 9.0):
        z = (1j * lam - w0) / (1j * lam + w0)
        root = np.sqrt(z * z - 1 + 0j)
        direct = max(abs(z + root), abs(z - root))
        assert abs(abs(z) - 1) < 1e-13
        assert abs(abs(z.imag) - sine_angle(lam, w0)) < 1e-13
        assert abs(np.log(direct) - log_rho(lam, w0)) < 1e-12

# --- Lorentzian: rigorous bound, reflection symmetry and sharp asymptotics ---
ratios = np.geomspace(0.01, 100, 301)
for n in range(1, 41):
    error = lorentz_error(ratios, 1.0, n)
    assert np.all(np.abs(error) <= lorentz_bound(ratios, 1.0, n) + 1e-12)
    assert np.max(np.abs(error - error[::-1])) < 1e-11
for ratio in (1, 4, 16):
    n = 40
    total = mp.mpf(0)
    for x, weight in precise_rule(n):
        freq = (1 + x) / (1 - x)
        total += weight * 2 / (1 - x) ** 2 * 2 / mp.pi * ratio / (freq ** 2 + ratio ** 2)
    envelope = 4 * np.exp(-(2 * n + 1) * log_rho(ratio, 1.0))
    difference = float(1 - total) - lorentz_leading(ratio, 1.0, n)
    # the first neglected term is of relative order 1/n
    assert abs(difference) < 0.03 * envelope

print("Lorentzian: lam/w0, ln rho, n, error, leading formula (no unit)")
for ratio in (1.0, 4.0, 16.0):
    for n in (6, 12):
        print(f"  {ratio:4.0f} {log_rho(ratio, 1.0):.4f} {n:3d} "
              f"{float(lorentz_error(ratio, 1.0, n)): .3e} "
              f"{lorentz_leading(ratio, 1.0, n): .3e}")


# --- growth of the node count with the spectral ratio R ---
def nodes_for_range(spread, tolerance, start):
    lam = np.geomspace(1, spread, 1500)
    n = start
    while np.max(np.abs(lorentz_error(lam, np.sqrt(spread), n))) > tolerance:
        n += 1
    return n


count_small = nodes_for_range(1.0e4, 1e-6, 10)
count_large = nodes_for_range(1.6e5, 1e-6, 50)
assert abs(count_large / count_small - 2) < 0.1  # integers, finite R
assert abs(log_rho(1.0, 1e3) / (np.sqrt(2) * 1e6 ** -0.25) - 1) < 1e-3
print("Nodes for Lorentzian error 1e-6 over lam in [1,R], w0=sqrt(R):")
for spread, count in ((1.0e4, count_small), (1.6e5, count_large)):
    estimate = np.log(4 / 1e-6) * spread ** 0.25 / (2 * np.sqrt(2))
    print(f"  R = {spread:.1e}: counted {count}, estimate {estimate:.1f}")

# --- water molecule, PBE orbitals ---
geometry = "O 0 0 0; H 0 0.757 0.587; H 0 -0.757 0.587"
mol = gto.M(atom=geometry, basis="cc-pvdz", unit="Angstrom", verbose=0)
mf = dft.RKS(mol)
mf.xc = "pbe"
mf.chkfile = None
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
nocc = mol.nelectron // 2
occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
eri = mol.intor("int2e")
ovov = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, occ, vir, occ, vir, optimize=True)
gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
K = 2 * ovov.reshape(gap.size, gap.size)
K = (K + K.T) / 2
K_diag = np.diag(K).copy()
assert gap.min() > 0 and np.linalg.eigvalsh(K).min() > -1e-10
root_gap = np.sqrt(gap)
omega_rpa = np.sqrt(np.linalg.eigvalsh(
    np.diag(gap ** 2) + 2 * root_gap[:, None] * K * root_gap[None, :]))
gap_sorted = np.sort(gap)
assert np.all(omega_rpa >= gap_sorted - 1e-9)
assert omega_rpa[-1] > gap_sorted[-1]
energy = 0.5 * np.sum(omega_rpa - gap_sorted) - 0.5 * np.sum(K_diag)
assert energy < 0


def integrand_response(freq):
    """ln det(1 - chi0 v) + tr(chi0 v) from the response matrix."""
    response = (2 * gap / (freq ** 2 + gap ** 2))[:, None] * K
    sign, logdet = np.linalg.slogdet(np.eye(gap.size) + response)
    assert sign > 0
    return logdet - np.trace(response)


def integrand_modes(freq):
    """The same integrand from gaps and RPA excitation energies."""
    f2 = np.asarray(freq)[..., None] ** 2
    logs = np.log1p((omega_rpa ** 2 - gap_sorted ** 2) / (f2 + gap_sorted ** 2))
    return np.sum(logs, axis=-1) - np.sum(2 * gap * K_diag / (f2 + gap ** 2), axis=-1)


for freq in (0.0, 0.3, 2.0, 25.0):
    assert abs(integrand_response(freq) - float(integrand_modes(freq))) < 1e-9


def energy_error(n, w0):
    freq, weight = mapped_rule(n, w0)
    return energy - integrand_modes(freq) @ weight / (2 * np.pi)


def error_from_lorentzians(n, w0, single_error):
    """Energy error assembled from the error of single Lorentzians."""
    t, weight = legendre_rule(24)
    half = (omega_rpa - gap_sorted) / 2
    lam = gap_sorted[:, None] + half[:, None] * (1 + t)
    integral = np.sum(half * (single_error(lam, w0, n) @ weight))
    return 0.5 * (integral - np.sum(K_diag * single_error(gap, w0, n)))


low, high = gap_sorted[0], omega_rpa[-1]
w_best = np.sqrt(low * high)
singular = np.concatenate([gap, omega_rpa])
for w0 in (0.5, w_best, 8.0):
    freq, weight = mapped_rule(12, w0)
    quadrature = sum(w * integrand_response(f) for f, w in zip(freq, weight)) / (2 * np.pi)
    assert abs(energy - quadrature - error_from_lorentzians(12, w0, lorentz_error)) < 1e-9

# the geometric mean against a direct scan of the worst rate
trial = np.geomspace(low, high, 2001)
worst = np.min(log_rho(singular[None, :], trial[:, None]), axis=1)
assert abs(np.log(trial[np.argmax(worst)] / w_best)) < 0.01

# --- asymptotic rate of the energy error, in high precision ---
gap2_mp = [mp.mpf(float(v)) ** 2 for v in gap]
rpa2_mp = [mp.mpf(float(v)) ** 2 for v in omega_rpa]
pole_mp = [2 * mp.mpf(float(g)) * mp.mpf(float(k)) for g, k in zip(gap, K_diag)]
energy_mp = (mp.fsum(map(float, omega_rpa)) - mp.fsum(map(float, gap))
             - mp.fsum(map(float, K_diag))) / 2


def precise_energy_error(n, w0):
    w0 = mp.mpf(float(w0))
    total = mp.mpf(0)
    for x, weight in precise_rule(n):
        f2 = (w0 * (1 + x) / (1 - x)) ** 2
        numerator, denominator, trace = mp.mpf(1), mp.mpf(1), mp.mpf(0)
        for g2, r2, c in zip(gap2_mp, rpa2_mp, pole_mp):
            shifted = f2 + g2
            numerator *= f2 + r2
            denominator *= shifted
            trace += c / shifted
        total += weight * 2 * w0 / (1 - x) ** 2 * (mp.log(numerator / denominator) - trace)
    return float(energy_mp - total / (2 * mp.pi))


to_ev = physical_constants["Hartree energy in eV"][0]
print("Water, PBE/cc-pVDZ, all electrons; geometry in angstrom:")
print(f"  {geometry}")
print(f"  particle-hole pairs: {gap.size}")
print(f"  lowest gap {low:.4f}, highest gap {gap_sorted[-1]:.4f} hartree")
print(f"  lowest, highest RPA energy {omega_rpa[0]:.4f}, {high:.4f} hartree")
print(f"  R = highest RPA energy / lowest gap = {high / low:.2f}")
print(f"  trace of K = {K_diag.sum():.4f} hartree")
print(f"  direct-RPA E_c = {energy:.8f} hartree = {energy * to_ev:.5f} eV")
print(f"  geometric-mean w0 = {w_best:.4f} hartree")

print("w0 (hartree), ln rho at lowest gap, at highest RPA energy,")
print("  predicted decay per node 2 ln rho, measured decay per node")
measured_rates = []
for w0 in (0.5, w_best, 8.0):
    peaks = []
    for first in (40, 120):
        counts = range(first, first + 8, 2)
        errors = np.array([precise_energy_error(n, w0) for n in counts])
        leading = np.array([error_from_lorentzians(n, w0, lorentz_leading) for n in counts])
        peak = np.max(np.abs(errors))
        # neglected terms of relative order 1/n
        assert np.max(np.abs(errors - leading)) < 0.1 * peak
        worst_lam = singular[np.argmin(log_rho(singular, w0))]
        for n, error in zip(counts, errors):
            assert abs(error) <= K_diag.sum() * lorentz_bound(worst_lam, w0, n)
        peaks.append(peak)
    measured = np.log(peaks[0] / peaks[1]) / 80
    predicted = 2 * np.min(log_rho(singular, w0))
    # powers of n and beating between close singularities shift a finite slope
    assert abs(measured / predicted - 1) < 0.10
    measured_rates.append(measured)
    print(f"  {w0:.4f} {log_rho(low, w0):.4f} {log_rho(high, w0):.4f} "
          f"{predicted:.4f} {measured:.4f}")
assert measured_rates[1] > max(measured_rates[0], measured_rates[2])

print("Energy error (hartree) for w0 = 0.5, geometric mean, 8.0 hartree")
for n in (6, 8, 12, 16, 24, 32):
    print(f"  n={n:2d} " + " ".join(f"{energy_error(n, w): .2e}" for w in (0.5, w_best, 8.0)))


def nodes_for_energy(w0, tolerance=1e-6, largest=80):
    """Smallest n from which all errors up to the largest n stay small."""
    n = largest
    assert abs(energy_error(n, w0)) < tolerance
    while n > 1 and abs(energy_error(n - 1, w0)) < tolerance:
        n -= 1
    return n


print("Nodes for a lasting error below 1e-6 hartree:")
for w0 in (0.5, w_best, 8.0):
    print(f"  w0 = {w0:.4f} hartree: n = {nodes_for_energy(w0)}")
scan = np.geomspace(0.5, 8.0, 25)
needed = np.array([nodes_for_energy(w) for w in scan])
fewest = scan[needed == needed.min()]
print(f"  fewest in scan of 25 w0 from 0.5 to 8 hartree: n = {needed.min()}")
print(f"  reached for w0 between {fewest.min():.3f} and {fewest.max():.3f} hartree")
print("checks complete")
```

Running it gives:

```
Lorentzian: lam/w0, ln rho, n, error, leading formula (no unit)
     1 0.8814   6  4.114e-05  4.226e-05
     1 0.8814  12  1.063e-09  1.078e-09
     4 0.6412   6 -3.461e-04 -3.763e-04
     4 0.6412  12  1.677e-08  2.172e-08
    16 0.3459   6 -4.252e-02 -4.456e-02
    16 0.3459  12  2.877e-04  2.791e-04
Nodes for Lorentzian error 1e-6 over lam in [1,R], w0=sqrt(R):
  R = 1.0e+04: counted 53, estimate 53.7
  R = 1.6e+05: counted 105, estimate 107.5
Water, PBE/cc-pVDZ, all electrons; geometry in angstrom:
  O 0 0 0; H 0 0.757 0.587; H 0 -0.757 0.587
  particle-hole pairs: 95
  lowest gap 0.2590, highest gap 22.3841 hartree
  lowest, highest RPA energy 0.2812, 22.4042 hartree
  R = highest RPA energy / lowest gap = 86.51
  trace of K = 7.0189 hartree
  direct-RPA E_c = -0.30842249 hartree = -8.39260 eV
  geometric-mean w0 = 2.4088 hartree
w0 (hartree), ln rho at lowest gap, at highest RPA energy,
  predicted decay per node 2 ln rho, measured decay per node
  0.5000 0.8117 0.2097 0.4194 0.4345
  2.4088 0.4461 0.4461 0.8922 0.8841
  8.0000 0.2516 0.7294 0.5033 0.4977
Energy error (hartree) for w0 = 0.5, geometric mean, 8.0 hartree
  n= 6  4.03e-04 -1.16e-04  2.10e-03
  n= 8  1.98e-04  9.76e-07  5.17e-04
  n=12 -5.14e-05 -9.00e-08 -5.01e-05
  n=16  2.20e-06 -1.85e-10 -2.73e-06
  n=24 -3.34e-07  2.11e-12 -1.81e-08
  n=32  1.88e-08  6.83e-15  1.29e-09
Nodes for a lasting error below 1e-6 hartree:
  w0 = 0.5000 hartree: n = 22
  w0 = 2.4088 hartree: n = 11
  w0 = 8.0000 hartree: n = 20
  fewest in scan of 25 w0 from 0.5 to 8 hartree: n = 11
  reached for w0 between 1.782 and 2.520 hartree
checks complete
```
